# The Fifth-Power Field Law for Spin Relaxation in a GaAs Dot: a program that tests the result

```python
"""
Spin relaxation of one electron in a thin harmonic GaAs quantum dot.
Result under test (atomic units, kT << EZ << w0, phonon q times dot length << 1):
  1/T1 = 2 h^2/(35 pi rho) * EZ^5/w0^4 * L2 * (1/sl^5 + 4/(3 st^5))
  L2 = alpha^2 + beta^2 + 2 alpha beta sin(2 phi)
EZ: Zeeman splitting; w0: dot frequency; h = 4 pi e14/kappa: piezoelectric field;
rho: mass density; sl, st: longitudinal and transverse sound speeds;
alpha, beta: Rashba and Dresselhaus velocities; phi: angle of in-plane B to [100].
The closed formula is evaluated in atomic units. The independent road works in SI:
diagonalized dot states, Christoffel phonons and a golden-rule angular integral.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import expm

hbar, qe, kB = sc.hbar, sc.e, sc.k
muB = sc.value('Bohr magneton')

# Rough typical parameters of a gate-defined GaAs dot
mass_ratio, g_abs, kappa = 0.067, 0.44, 12.9
e14 = 0.16                      # C/m^2
rho = 5300.0                    # kg/m^3
s_l, s_t = 5100.0, 3000.0       # m/s
dot_meV = 1.1
rashba_meVnm, dressel_meVnm = 0.5, 1.0
B0, temperature = 1.0, 0.05     # T, K
width = 15e-9                   # hard-wall thickness, m
def_pot_eV = 8.0
nuclear_B = 2e-3                # rms nuclear field per component, T
cubic_GPa = (119.0, 54.0, 60.0)

mass = mass_ratio * sc.m_e
w0 = dot_meV * 1e-3 * qe / hbar
length = np.sqrt(hbar / (mass * w0))
alpha = rashba_meVnm * 1e-12 * qe / hbar
beta = dressel_meVnm * 1e-12 * qe / hbar
eps = kappa * sc.epsilon_0


def zeeman(B):
    return g_abs * muB * B / hbar


# ---------- dot with spin; lengths in dot length, energies in hbar w0 ----------
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
I2 = np.eye(2)


def kron3(a, b, c):
    return np.kron(np.kron(a, b), c)


def ladder(n):
    a = np.diag(np.sqrt(np.arange(1, n)), 1)
    return (a + a.T) / np.sqrt(2), 1j * (a.T - a) / np.sqrt(2)


def dot_states(ez, al, be, angle, n=7, gradient=0.0):
    x, p = ladder(n)
    one, num = np.eye(n), np.diag(np.arange(n) + 0.5)
    H = kron3(num, one, I2) + kron3(one, num, I2)
    H = H + ez / 2 * kron3(one, one, np.cos(angle) * SX + np.sin(angle) * SY)
    H = H + kron3(p, one, -be * SX + al * SY)
    H = H + kron3(one, p, -al * SX + be * SY)
    H = H + gradient * kron3(x, one, SZ)
    energy, vec = np.linalg.eigh(H)
    return energy[1] - energy[0], vec[:, 0], vec[:, 1]


def dipoles(low, high, n=7):
    x, _ = ladder(n)
    one = np.eye(n)
    return np.array([low.conj() @ kron3(x, one, I2) @ high,
                     low.conj() @ kron3(one, x, I2) @ high])


# Spin-flip dipole against the two-path formula
ez, al, be = 0.3, 4e-5, 7e-5
for angle in (0.0, 0.4, -0.9):
    _, lo, hi = dot_states(ez, al, be, angle)
    perp = np.array([al * np.cos(angle) + be * np.sin(angle),
                     be * np.cos(angle) + al * np.sin(angle)])
    formula = ez * np.abs(perp) / (1 - ez**2)
    assert np.allclose(np.abs(dipoles(lo, hi)), formula, rtol=1e-3)

# Time reversal: no spin-flip dipole at zero field, even for strong coupling
_, lo, hi = dot_states(0.0, 0.10, 0.20, 0.0)
assert np.max(np.abs(dipoles(lo, hi))) < 1e-10
_, lo, hi = dot_states(0.3, 0.10, 0.20, 0.0)
assert np.max(np.abs(dipoles(lo, hi))) > 1e-2

# Whole plane wave: the dipole result times a Gaussian
n_big, angle, qx, qy = 13, 0.4, 0.9, -0.5
_, lo, hi = dot_states(ez, al, be, angle, n_big)
x_big, _ = ladder(n_big)
wave = kron3(expm(-1j * qx * x_big), expm(-1j * qy * x_big), I2)
perp = np.array([al * np.cos(angle) + be * np.sin(angle),
                 be * np.cos(angle) + al * np.sin(angle)])
formula = ez / (1 - ez**2) * abs(qx * perp[0] + qy * perp[1])
formula *= np.exp(-(qx**2 + qy**2) / 4)
assert abs(abs(lo.conj() @ wave @ hi) / formula - 1) < 3e-3

# ---------- piezoelectric potential of a lattice wave satisfies div D = 0 ----------
X = sp.symbols('x y z', real=True)
Q = sp.symbols('q1:4', positive=True)
U = sp.symbols('u1:4')
c14, ep = sp.symbols('c14 ep', positive=True)
phase = sp.exp(sp.I * sum(a * b for a, b in zip(Q, X)))
u = [a * phase for a in U]
pol_sym = [c14 * (sp.diff(u[(i + 1) % 3], X[(i + 2) % 3])
                  + sp.diff(u[(i + 2) % 3], X[(i + 1) % 3])) for i in range(3)]
pot = 2 * c14 / ep * phase / sum(a**2 for a in Q) * (
    Q[0] * Q[1] * U[2] + Q[1] * Q[2] * U[0] + Q[2] * Q[0] * U[1])
div_D = sum(sp.diff(-ep * sp.diff(pot, X[i]) + pol_sym[i], X[i]) for i in range(3))
assert sp.simplify(sp.expand(div_D / phase)) == 0

# ---------- phonons and golden rule in SI ----------
ct, wt = np.polynomial.legendre.leggauss(32)
az = np.arange(64) * 2 * np.pi / 64
CT, AZ = np.meshgrid(ct, az, indexing='ij')
ST = np.sqrt(1 - CT**2)
nhat = np.stack([ST * np.cos(AZ), ST * np.sin(AZ), CT], -1).reshape(-1, 3)
solid = np.repeat(wt * 2 * np.pi / 64, 64)
tensor = np.zeros((3, 3, 3))
for i in range(3):
    for j in range(3):
        for k in range(3):
            if len({i, j, k}) == 3:
                tensor[i, j, k] = e14


def phonons(c11, c12, c44):
    M = (c12 + c44) * nhat[:, :, None] * nhat[:, None, :]
    for i in range(3):
        M[:, i, i] = c11 * nhat[:, i]**2 + c44 * (1 - nhat[:, i]**2)
    val, vec = np.linalg.eigh(M / rho)
    field = np.einsum('ijk,ni,nj,nkm->nm', tensor, nhat, nhat, vec,
                      optimize=True) / eps
    along = np.einsum('ni,nim->nm', nhat, vec)
    return np.sqrt(val), field, along


iso = phonons(rho * s_l**2, rho * (s_l**2 - 2 * s_t**2), rho * s_t**2)
aniso = phonons(*[c * 1e9 for c in cubic_GPa])

# Angular averages for the longitudinal and the two transverse branches
shape2 = (iso[1] * eps / (2 * e14))**2
avg = (solid * nhat[:, 0]**2) @ shape2 / (4 * np.pi)
assert abs(avg[2] - 1 / 35) < 1e-10 and abs(avg[0] + avg[1] - 4 / 105) < 1e-10


def golden(B, angle=0.0, scale=1.0, gradient=0.0, ph=iso, size=0.0,
           defpot=0.0, piezo=1.0):
    unit = length * w0
    split, low, high = dot_states(zeeman(B) / w0, scale * alpha / unit,
                                  scale * beta / unit, angle, gradient=gradient)
    d = length * dipoles(low, high)
    omega = split * w0
    speed, field, along = ph
    q = omega / speed
    coupling2 = piezo * (qe * field)**2 + (defpot * qe * q * along)**2
    proj = np.abs(nhat[:, 0] * d[0] + nhat[:, 1] * d[1])**2
    gauss = np.exp(-q**2 * (1 - nhat[:, 2:3]**2) * size**2 / 2)
    total = np.sum(solid[:, None] * coupling2 * q**4 / speed * proj[:, None] * gauss)
    return total / (8 * np.pi**2 * hbar * rho * omega)


# ---------- closed formula in atomic units ----------
a0 = sc.value('Bohr radius')
au_v = sc.value('atomic unit of velocity')
au_t = sc.value('atomic unit of time')


def closed(B, angle=0.0):
    h = 4 * np.pi * (e14 * a0**2 / qe) / kappa
    density = rho * a0**3 / sc.m_e
    EZ, W = zeeman(B) * au_t, w0 * au_t
    A, D, sl, st = alpha / au_v, beta / au_v, s_l / au_v, s_t / au_v
    L2 = A**2 + D**2 + 2 * A * D * np.sin(2 * angle)
    rate = 2 * h**2 / (35 * np.pi * density) * EZ**5 / W**4 * L2
    return rate * (1 / sl**5 + 4 / (3 * st**5)) / au_t


weak = 1e-2
for angle in (0.0, np.pi / 4, -np.pi / 4, 0.3):
    assert abs(golden(0.2, angle, weak) / (weak**2 * closed(0.2, angle)) - 1) < 2e-3
rate0 = closed(B0)
dipole_rate = golden(B0)
assert abs(dipole_rate / rate0 - 1) < 0.015   # higher orders in spin-orbit and EZ/w0


def exponent(B, ratio=1.05, **kw):
    return np.log(golden(B * ratio, **kw) / golden(B / ratio, **kw)) / (2 * np.log(ratio))


low_exp = exponent(0.1, size=length)
dp_exp = exponent(0.1, size=length, piezo=0.0, defpot=def_pot_eV)
nuc_grad = np.sqrt(2) * g_abs * muB * nuclear_B / 2 / (hbar * w0)
nuc_exp = exponent(0.1, scale=0.0, gradient=nuc_grad, size=length)
assert abs(low_exp - 5) < 0.03 and abs(dp_exp - 7) < 0.03 and abs(nuc_exp - 3) < 0.03

# Dimensionless form of the rate
EZ0 = zeeman(B0)
h14 = e14 / eps
Lam = np.sqrt(alpha**2 + beta**2)
P = (qe * h14)**2 / (hbar * rho * s_t**3)
K = 2 / (35 * np.pi) * P * (Lam / s_t)**2 * (4 / 3 + (s_t / s_l)**5)
assert abs(EZ0 * (EZ0 / w0)**4 * K / rate0 - 1) < 1e-6

# Temperature: slowest nonzero decay rate of the two-level rate equations
ratio_T = hbar * EZ0 / (kB * temperature)
occ = 1 / np.expm1(ratio_T)
matrix = np.array([[-occ, occ + 1], [occ, -(occ + 1)]])
thermal = -np.min(np.linalg.eigvals(matrix).real)
assert abs(thermal - 1 / np.tanh(ratio_T / 2)) < 1e-10

# Nuclear-field admixture; random fields of the x and y orbitals are uncorrelated
xg = np.linspace(-8, 8, 4001)
overlap = np.sum(2 * xg**2 * np.exp(-2 * xg**2)) / np.sum(np.exp(-2 * xg**2))
assert abs(overlap - 0.5) < 1e-8
nuclear = 2 * golden(B0, scale=0.0, gradient=nuc_grad) / dipole_rate
assert abs(nuclear / ((length * w0 / Lam)**2 * (nuclear_B / B0)**2) - 1) < 0.015
cross_B = nuclear_B * length * w0 / Lam

# Thickness and orbital action of the in-plane field, hard-wall well
grid = (np.arange(2000) + 0.5) / 2000
S = np.sqrt(2) * np.sin(np.pi * np.outer(np.arange(1, 11), grid))
zc = grid - 0.5
Z1, Z2 = (S * zc) @ S.T / 2000, (S * zc**2) @ S.T / 2000
b = qe * B0 * width**2 / hbar


def band(k):
    H = np.diag((np.pi * np.arange(1, 11))**2) + k**2 * np.eye(10)
    return np.linalg.eigvalsh(H + 2 * k * b * Z1 + b**2 * Z2)[0]


mass_change = 1 - (band(0.3) + band(-0.3) - 2 * band(0.0)) / (2 * 0.3**2)
q_t = EZ0 / s_t
thick_loss = 1 - np.mean(S[0]**2 * np.cos(q_t * width * zc))**2
_, p_mat = ladder(7)
cubic = (p_mat @ p_mat)[0, 0].real / length**2 / (np.pi / width)**2

finite = golden(B0, size=length) / dipole_rate
elastic = golden(B0, ph=aniso) / dipole_rate
deform = golden(B0, piezo=0.0, defpot=def_pot_eV) / dipole_rate
combined = golden(B0, ph=aniso, size=length, defpot=def_pot_eV) * thermal

print(f"Inputs: mass {mass_ratio} m_e, |g| {g_abs}, dielectric constant {kappa}")
print(f"Piezoelectric constant e14: {e14*100:.1f} uC/cm2")
print(f"Density: {rho/1000:.2f} g/cm3")
print(f"Sound speeds, long. and transv.: {s_l/1e3:.2f}, {s_t/1e3:.2f} km/s")
print(f"Dot level spacing: {dot_meV:.2f} meV")
print(f"hbar*alpha, hbar*beta: {rashba_meVnm:.2f}, {dressel_meVnm:.2f} meV nm")
print(f"Field along [100]: {B0:.2f} T; temperature: {temperature:.3f} K")
print(f"Well thickness: {width*1e9:.1f} nm")
print(f"Deformation potential: {def_pot_eV:.1f} eV")
print(f"Nuclear field, rms per component: {nuclear_B*1e3:.1f} mT")
print(f"Elastic constants C11, C12, C44: {cubic_GPa} GPa")
print(f"Piezoelectric field h = e14/eps: {h14/1e8:.2f} MV/cm")
print(f"Dot length l: {length*1e9:.2f} nm")
print(f"Zeeman splitting: {hbar*EZ0/qe*1e3:.5f} meV")
print(f"Zeeman angular frequency: {EZ0:.4e} 1/s")
print(f"Zeeman splitting / level spacing: {EZ0/w0:.5f}")
print(f"One path / net amplitude: {(w0+EZ0)/(2*EZ0):.2f}")
print(f"Spin-orbit velocity Lambda: {Lam/1e3:.4f} km/s")
print(f"Lambda / transverse sound speed: {Lam/s_t:.4f}")
print(f"Piezoelectric strength P: {P:.4f}")
print(f"Sound factor 4/3+(st/sl)^5: {4/3+(s_t/s_l)**5:.4f}")
print(f"Dimensionless K: {K:.5f}")
print(f"Transverse share of rate: {(4/3)/(4/3+(s_t/s_l)**5):.4f}")
print(f"MAIN closed-formula rate: {rate0:.2f} 1/s; T1: {1e3/rate0:.3f} ms")
print(f"Golden rule (dipole) / closed formula: {dipole_rate/rate0:.5f}")
print(f"Rate for B along [110]: {closed(B0, np.pi/4):.2f} 1/s")
print(f"Rate for B along [1-10]: {closed(B0, -np.pi/4):.2f} 1/s")
print(f"Field exponent near 0.1 T, piezoelectric: {low_exp:.4f}")
print(f"Field exponent near 0.1 T, deformation: {dp_exp:.4f}")
print(f"Field exponent near 0.1 T, nuclear admixture: {nuc_exp:.4f}")
print("Field (T), closed rate (1/s), finite-size rate (1/s), q_t*l, exponent:")
for B in (0.5, 1.0, 2.0, 4.0, 8.0):
    print(f"  {B:.1f}  {closed(B):.4e}  {golden(B, size=length):.4e}"
          f"  {zeeman(B)/s_t*length:.3f}  {exponent(B, size=length):.3f}")
print("Neglected effects at the example field:")
print(f"Finite dot size, rate factor: {finite:.4f}")
print(f"Elastic anisotropy, rate factor: {elastic:.4f}")
print(f"Deformation phonons, added share: {deform:.5f}")
print(f"Zeeman splitting / kT: {ratio_T:.3f}; thermal rate factor: {thermal:.5f}")
print(f"Spin-orbit order parameter (Lambda/(l w0))^2: {(Lam/(length*w0))**2:.3e}")
print(f"Cubic / linear Dresselhaus amplitude: {cubic:.4f}")
print(f"Orbital effect of B, relative change of 1/mass: {mass_change:.3e}")
print(f"Thickness, largest rate loss: {thick_loss:.3e}")
print(f"Nuclear admixture, added share: {nuclear:.5f}")
print(f"Field where nuclear admixture equals spin-orbit: {cross_B*1e3:.1f} mT")
print(f"Transverse phonon wavelength: {2*np.pi/q_t*1e9:.1f} nm")
print(f"Rate with size, anisotropy, deformation, T: {combined:.2f} 1/s")
print(f"T1 with size, anisotropy, deformation, T: {1e3/combined:.3f} ms")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: mass 0.067 m_e, |g| 0.44, dielectric constant 12.9
Piezoelectric constant e14: 16.0 uC/cm2
Density: 5.30 g/cm3
Sound speeds, long. and transv.: 5.10, 3.00 km/s
Dot level spacing: 1.10 meV
hbar*alpha, hbar*beta: 0.50, 1.00 meV nm
Field along [100]: 1.00 T; temperature: 0.050 K
Well thickness: 15.0 nm
Deformation potential: 8.0 eV
Nuclear field, rms per component: 2.0 mT
Elastic constants C11, C12, C44: (119.0, 54.0, 60.0) GPa
Piezoelectric field h = e14/eps: 14.01 MV/cm
Dot length l: 32.15 nm
Zeeman splitting: 0.02547 meV
Zeeman angular frequency: 3.8694e+10 1/s
Zeeman splitting / level spacing: 0.02315
One path / net amplitude: 22.09
Spin-orbit velocity Lambda: 1.6986 km/s
Lambda / transverse sound speed: 0.5662
Piezoelectric strength P: 3.3379
Sound factor 4/3+(st/sl)^5: 1.4038
Dimensionless K: 0.02732
Transverse share of rate: 0.9498
MAIN closed-formula rate: 303.82 1/s; T1: 3.291 ms
Golden rule (dipole) / closed formula: 0.99410
Rate for B along [110]: 546.88 1/s
Rate for B along [1-10]: 60.76 1/s
Field exponent near 0.1 T, piezoelectric: 4.9987
Field exponent near 0.1 T, deformation: 6.9995
Field exponent near 0.1 T, nuclear admixture: 2.9987
Field (T), closed rate (1/s), finite-size rate (1/s), q_t*l, exponent:
  0.5  9.4945e+00  9.2783e+00  0.207  4.968
  1.0  3.0382e+02  2.8300e+02  0.415  4.872
  2.0  9.7224e+03  7.4947e+03  0.829  4.500
  4.0  3.1112e+05  1.1786e+05  1.659  3.210
  8.0  9.9557e+06  4.9757e+05  3.318  1.109
Neglected effects at the example field:
Finite dot size, rate factor: 0.9370
Elastic anisotropy, rate factor: 0.6860
Deformation phonons, added share: 0.00027
Zeeman splitting / kT: 5.911; thermal rate factor: 1.00543
Spin-orbit order parameter (Lambda/(l w0))^2: 9.992e-04
Cubic / linear Dresselhaus amplitude: 0.0110
Orbital effect of B, relative change of 1/mass: 5.127e-04
Thickness, largest rate loss: 1.222e-03
Nuclear admixture, added share: 0.00403
Field where nuclear admixture equals spin-orbit: 63.3 mT
Transverse phonon wavelength: 487.1 nm
Rate with size, anisotropy, deformation, T: 196.48 1/s
T1 with size, anisotropy, deformation, T: 5.090 ms
ALL CHECKS PASSED
```
